# Elastic energy of coherent dilatational inclusions

## Question

A coherent inclusion in an infinite solid would, if cut free, differ from its matrix by a uniform linear misfit strain $\varepsilon$.

1. Find the elastic field for an inclusion of any shape.
2. Show that the elastic energy per unit inclusion volume is $E\varepsilon^2/(1-\nu)$.
3. Show that several such inclusions have no elastic interaction energy.
4. Find the constrained strain of a sphere and check its energy by direct integration.
5. Evaluate the results for a model of a Co-rich precipitate in Cu.

## Premises and conventions

- The solid is linear elastic, isotropic and infinite. Matrix and inclusions have the same moduli, with shear modulus $\mu>0$ and bulk modulus $\kappa>0$.
- Each inclusion is a bounded region $\Omega_a$ of volume $V_a$ with a smooth boundary. There are finitely many, and they do not overlap.
- The displacement $u_i$ is measured from the unstrained matrix lattice. Coherency means that $u_i$ is continuous at every interface, and equilibrium requires continuous traction there. There are no body forces or applied loads.
- At large distance $r$, $u_i=O(r^{-2})$ and the stress is $O(r^{-3})$.
- Repeated indices $i,j,k$ are summed, and a comma denotes a derivative. The total strain is $e_{ij}=\tfrac12(u_{i,j}+u_{j,i})$. Tensile stress is positive.
- The energy $W$ is elastic energy alone, with zero for the separated, stress-free parts.

Let $\eta(\mathbf r)=\varepsilon_a$ inside $\Omega_a$ and $\eta=0$ in the matrix. The elastic strain is $e_{ij}-\eta\delta_{ij}$, so Hooke's law reads

$$\sigma_{ij}=\lambda e_{kk}\delta_{ij}+2\mu e_{ij}-3\kappa\eta\,\delta_{ij}.\tag{1}$$

The moduli are related by

$$\lambda=\frac{2\mu\nu}{1-2\nu},\qquad 3\kappa=3\lambda+2\mu=\frac{2\mu(1+\nu)}{1-2\nu},\qquad E=2\mu(1+\nu).$$

## Solution 1: the field

Try $u_i=\phi_{,i}$. Then $e_{ij}=\phi_{,ij}$ and $e_{kk}=\nabla^2\phi$. Choose $\phi$ to satisfy

$$(\lambda+2\mu)\nabla^2\phi=3\kappa\eta .$$

Since $\lambda+2\mu=2\mu(1-\nu)/(1-2\nu)$, this is

$$\nabla^2\phi=\frac{1+\nu}{1-\nu}\,\eta .\tag{2}$$

Its decaying solution is the Newtonian potential

$$\phi(\mathbf r)=-\frac{1}{4\pi}\,\frac{1+\nu}{1-\nu}\int\frac{\eta(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' .$$

Because the sources are bounded, $\phi=O(r^{-1})$, $u_i=O(r^{-2})$ and $\sigma_{ij}=O(r^{-3})$, as required. The gradient of this potential is continuous, so the inclusions are coherent.

Replacing $3\kappa\eta$ in (1) by $(\lambda+2\mu)\nabla^2\phi$ gives

$$\sigma_{ij}=2\mu\left(\phi_{,ij}-\delta_{ij}\nabla^2\phi\right).\tag{3}$$

**Equilibrium within each region.** From (3), $\sigma_{ij,j}=2\mu(\nabla^2\phi_{,i}-\nabla^2\phi_{,i})=0$.

**Equilibrium at an interface.** Let $n_i$ be the unit normal and let $[\;]$ denote a jump. Since $\phi_{,i}$ is continuous, its tangential derivatives are continuous too, so $[\phi_{,ij}]=c_in_j$. Symmetry in $i,j$ makes $c_i$ parallel to $n_i$, and the trace fixes its size: $[\phi_{,ij}]=[\nabla^2\phi]\,n_in_j$. Hence

$$[\sigma_{ij}]n_j=2\mu[\nabla^2\phi](n_i-n_i)=0 .$$

**Uniqueness.** The difference of two solutions is a field with no misfit. By the divergence theorem its energy equals a surface integral at infinity of order $r^2\,r^{-3}\,r^{-2}$, which vanishes. With $\mu>0$ and $\kappa>0$ the energy density is positive definite, so the difference strain is zero. The remaining rigid motion must vanish at infinity and is therefore zero.

## Solution 2: the energy

The energy is half the integral of stress times elastic strain:

$$W=\frac12\int\sigma_{ij}e_{ij}\,dV-\frac12\int\eta\,\sigma_{kk}\,dV .$$

In the first integral, $\sigma_{ij}e_{ij}=\sigma_{ij}u_{i,j}=(\sigma_{ij}u_i)_{,j}$ because $\sigma_{ij}$ is symmetric and divergence-free. The interface terms cancel, since displacement and traction are continuous, and the surface term at infinity vanishes as above. The second integral remains.

The trace of (3), with (2), is

$$\sigma_{kk}=-4\mu\nabla^2\phi=-\frac{4\mu(1+\nu)}{1-\nu}\,\eta=-\frac{2E}{1-\nu}\,\eta .\tag{4}$$

Therefore

$$W=\frac{E}{1-\nu}\int\eta^2\,dV .\tag{5}$$

For one inclusion of volume $V$ and misfit $\varepsilon$,

$$\boxed{\frac WV=\frac{E\varepsilon^2}{1-\nu}=\frac{2\mu(1+\nu)}{1-\nu}\,\varepsilon^2}\tag{6}$$

The shape affects the individual components $\phi_{,ij}$, but (5) contains only the trace, which (2) fixes at each point.

**Check on a flat slab.** Take an infinite slab with normal $z$ in an unstrained matrix. Coherency sets the total in-plane strains to zero, and $\sigma_{zz}=0$. Hooke's law then gives $e_{zz}=\varepsilon(1+\nu)/(1-\nu)$ and the in-plane stresses $\sigma_{xx}=\sigma_{yy}=-E\varepsilon/(1-\nu)$. Both in-plane elastic strains are $-\varepsilon$, so the energy density is $\tfrac12\cdot2\cdot E\varepsilon^2/(1-\nu)$, in agreement with (6).

## Solution 3: no interaction

For several inclusions, $\eta^2=\varepsilon_a^2$ inside $\Omega_a$, with no cross terms because the regions do not overlap. Equation (5) becomes

$$W=\frac{E}{1-\nu}\sum_a\varepsilon_a^2V_a .$$

This is the sum of the energies of the isolated inclusions. It contains no separations or orientations, so the interaction energy is zero.

The same result follows locally: by (4), an inclusion produces $\sigma_{kk}=0$ everywhere outside itself, and a purely dilatational misfit in a second inclusion couples to $\sigma_{kk}$ alone.

## Solution 4: the sphere

For a sphere of radius $R_0$, integrating (2) over a concentric sphere of radius $r$ gives

$$4\pi r^2u_r=\frac{1+\nu}{1-\nu}\,\varepsilon\times
\begin{cases}\tfrac43\pi r^3,& r<R_0\\ \tfrac43\pi R_0^3,& r>R_0.\end{cases}$$

Hence $u_r=\alpha\varepsilon r$ inside and $u_r=\alpha\varepsilon R_0^3/r^2$ outside, where

$$\boxed{\alpha=\frac{1+\nu}{3(1-\nu)}}$$

The constrained linear strain is $\alpha\varepsilon$, equal in all directions.

**Energy inside.** The elastic strain is $(\alpha-1)\varepsilon\,\delta_{ij}$. The energy per inclusion volume is

$$\frac92\kappa(1-\alpha)^2\varepsilon^2=\frac{4\mu(1+\nu)(1-2\nu)}{3(1-\nu)^2}\,\varepsilon^2 .$$

**Energy outside.** The strains are $e_{rr}=-2\alpha\varepsilon R_0^3/r^3$ and $e_{\theta\theta}=e_{\varphi\varphi}=\alpha\varepsilon R_0^3/r^3$. Their trace is zero, so the energy density is $6\mu\alpha^2\varepsilon^2R_0^6/r^6$. Integration over $r>R_0$ and division by $\tfrac43\pi R_0^3$ give

$$6\mu\alpha^2\varepsilon^2=\frac{2\mu(1+\nu)^2}{3(1-\nu)^2}\,\varepsilon^2 .$$

**Sum.**

$$\frac{2\mu(1+\nu)}{3(1-\nu)^2}\left[2(1-2\nu)+(1+\nu)\right]\varepsilon^2=\frac{2\mu(1+\nu)}{1-\nu}\,\varepsilon^2 ,$$

which is (6). Dividing the outside part by this sum shows that the matrix stores the fraction $\alpha$ of the energy.

## Solution 5: model of a Co-rich precipitate in Cu

The compiled room-temperature constants of Cu (Blaschke) are $c_{11}=$ 168.3 GPa, $c_{12}=$ 121.2 GPa and $c_{44}=$ 75.7 GPa. The model replaces the cubic crystal by an isotropic solid with the Voigt average of these stiffnesses over all orientations, and gives the precipitate the same moduli.

Rotational averaging preserves the two traces $C_{iijj}=3c_{11}+6c_{12}$ and $C_{ijij}=3c_{11}+6c_{44}$. For an isotropic solid they equal $9\lambda+6\mu$ and $3\lambda+12\mu$. Solving,

$$\kappa=\frac{c_{11}+2c_{12}}{3},\qquad \mu=\frac{c_{11}-c_{12}+3c_{44}}{5}.$$

This gives $\kappa=$ 137 GPa and $\mu=$ 54.8 GPa. Then

$$\nu=\frac{3\kappa-2\mu}{2(3\kappa+\mu)},\qquad E=\frac{9\kappa\mu}{3\kappa+\mu}$$

give $\nu=$ 0.323 and $E=$ 145 GPa.

Assume a misfit $\varepsilon=$ −0.018, negative for a precipitate whose stress-free lattice is smaller than that of the matrix, and an assumed sphere radius $R_0=$ 5 nm.

| Quantity | Formula | Model value |
|---|---|---|
| Energy per inclusion volume | $E\varepsilon^2/(1-\nu)$ | 6.95 × 10⁷ J/m³ |
| Energy of one precipitate | $\tfrac43\pi R_0^3\,E\varepsilon^2/(1-\nu)$ | 227 eV |
| Fraction stored in the matrix | $\alpha$ | 0.652 |
| Constrained linear strain | $\alpha\varepsilon$ | −0.0117 |
| Mean stress inside, $\sigma_{kk}/3$ | $-2E\varepsilon/[3(1-\nu)]$ | 2.57 GPa |

The positive mean stress shows that the matrix holds the smaller precipitate in tension. By (6), reshaping this precipitate at constant volume leaves its elastic energy at 227 eV. Because the interaction energy is zero, two separate precipitates of this size have a total elastic energy of 454 eV at any spacing.